# Second-order gradient expansion of the positive and Laplacian kinetic energy densities: test program

```python
"""
Test of the second-order gradient expansion of kinetic energy densities:
  tau   = tau_unif (1 + 5p/27 + 20q/9)   [positive form, 1/2 sum |grad psi|^2]
  tau_L = tau_unif (1 + 5p/27 - 10q/9)   [Laplacian form, -1/2 sum psi* lap psi]
n: density; tau_unif = 3/10 (3 pi^2)^(2/3) n^(5/3);
p = |grad n|^2/(4 (3 pi^2)^(2/3) n^(8/3)); q = lap n/(4 (3 pi^2)^(2/3) n^(5/3)).
Hartree atomic units, non-interacting spin-unpolarised electrons.
Reference: Bloch orbitals in V(z) = A cos(g z), free motion in x and y.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq

MU, AMP, BETA = 0.5, 0.2, 2.0
NZ = 64
THETA = 2 * np.pi * np.arange(NZ) / NZ


def check_bloch_equation():
    """Substitute the gradient series into (d/dbeta + H) phi = 0 in 3D."""
    b, e = sp.symbols("beta epsilon", positive=True)
    X = sp.symbols("x y z", real=True)
    k = sp.symbols("k1:4", real=True)
    V = sp.Function("V")(*X)
    grad = [sp.diff(V, x) for x in X]
    lap = sum(sp.diff(V, x, 2) for x in X)
    g2 = sum(d**2 for d in grad)
    kg = sum(a * d for a, d in zip(k, grad))
    kkv = sum(k[i] * k[j] * sp.diff(V, X[i], X[j])
              for i in range(3) for j in range(3))
    w1 = -sp.I * b**2 * kg / 2
    w2 = -b**2*lap/4 + b**3*g2/6 + b**3*kkv/6 - b**4*kg**2/8
    w = 1 + e * w1 + e**2 * w2
    # phi = exp(S) w; each spatial derivative of V carries one epsilon
    k2 = sum(a**2 for a in k)
    residual = sp.diff(w, b) - (k2 / 2 + V) * w + V * w
    for i in range(3):
        ds = sp.I * k[i] - b * e * grad[i]
        first = e * sp.diff(w, X[i]) + ds * w
        second = e * sp.diff(first, X[i]) + ds * first
        residual -= second / 2
    residual = sp.expand(residual)
    for order in range(3):
        assert sp.expand(residual.coeff(e, order)) == 0
    assert sp.expand(residual.coeff(e, 3)) != 0
    # average over the normalised Gaussian exp(-beta k^2/2)
    t = sp.symbols("t", real=True)
    gauss = sp.exp(-b * t**2 / 2)
    norm = sp.integrate(gauss, (t, -sp.oo, sp.oo))
    moment = [sp.simplify(sp.integrate(t**m * gauss, (t, -sp.oo, sp.oo)) / norm)
              for m in range(3)]
    average = sum(c * moment[m[0]] * moment[m[1]] * moment[m[2]]
                  for m, c in sp.Poly(sp.expand(w2), *k).terms())
    assert sp.expand(average - (-b**2 * lap / 12 + b**3 * g2 / 24)) == 0


def orbital_densities(g):
    """Density, tau, tau_L and 1D heat kernel from explicit Bloch orbitals."""
    nmax = int(np.ceil(6.0 / g))
    G = g * np.arange(-nmax, nmax + 1)
    coupling = AMP / 2 * (np.eye(len(G), k=1) + np.eye(len(G), k=-1))

    def hamiltonian(k):
        return np.diag((k + G)**2 / 2) + coupling

    low = np.linalg.eigvalsh(hamiltonian(0.0))
    high = np.linalg.eigvalsh(hamiltonian(g / 2))
    crossing = np.where((low - MU) * (high - MU) < 0)[0]
    assert len(crossing) == 1
    band = crossing[0]
    kstar = brentq(lambda k: np.linalg.eigvalsh(hamiltonian(k))[band] - MU,
                   0.0, g / 2, xtol=1e-14)
    nodes, weights = np.polynomial.legendre.leggauss(20)
    z = THETA / g
    n, tau, tau_l, heat = (np.zeros(NZ) for _ in range(4))
    for a, c in ((0.0, kstar), (kstar, g / 2)):
        for x, wt in zip(nodes, weights):
            k = (a + c) / 2 + (c - a) / 2 * x
            factor = wt * (c - a) / 2 / np.pi
            energy, coef = np.linalg.eigh(hamiltonian(k))
            phase = np.exp(1j * np.outer(z, k + G))
            psi = phase @ coef
            heat += factor * (np.abs(psi)**2 @ np.exp(-BETA * energy))
            occ = energy < MU
            left = MU - energy[occ]
            ps = psi[:, occ]
            d1 = phase @ (1j * (k + G)[:, None] * coef[:, occ])
            d2 = phase @ (-(k + G)[:, None]**2 * coef[:, occ])
            dens = np.abs(ps)**2
            inplane = dens @ (left**2 / (2 * np.pi))
            n += factor * (dens @ (left / np.pi))
            tau += factor * (inplane + np.abs(d1)**2 @ (left / (2 * np.pi)))
            tau_l += factor * (inplane - (ps.conj() * d2).real
                               @ (left / (2 * np.pi)))
    return n, tau, tau_l, heat


def ingredients(n, grad_n, lap_n):
    c = (3 * np.pi**2)**(2 / 3)
    return (0.3 * c * n**(5 / 3), grad_n**2 / (4 * c * n**(8 / 3)),
            lap_n / (4 * c * n**(5 / 3)))


def analyse(g):
    n, tau, tau_l, heat = orbital_densities(g)
    freq = g * np.fft.fftfreq(NZ, 1 / NZ)
    freq1 = freq.copy()
    freq1[NZ // 2] = 0.0
    fn = np.fft.fft(n)
    dn = np.fft.ifft(1j * freq1 * fn).real
    ddn = np.fft.ifft(-freq**2 * fn).real
    unif, p, q = ingredients(n, dn, ddn)
    tau2 = unif * (1 + 5 * p / 27 + 20 * q / 9)
    taul2 = unif * (1 + 5 * p / 27 - 10 * q / 9)
    V = AMP * np.cos(THETA)
    dV = -AMP * g * np.sin(THETA)
    ddV = -g**2 * V
    u = MU - V
    pref = 1 / (np.sqrt(2) * np.pi**2)
    n_u = ((2*u)**1.5 / (3*np.pi**2)
           + pref * (-ddV / (12*np.sqrt(u)) - dV**2 / (48*u**1.5)))
    taul_u = pref * (0.8*u**2.5 + np.sqrt(u)*ddV/12 - dV**2/(16*np.sqrt(u)))
    heat2 = (np.exp(-BETA * V) / np.sqrt(2 * np.pi * BETA)
             * (1 - BETA**2 * ddV / 12 + BETA**3 * dV**2 / 24))
    errors = {
        "heat kernel": np.max(np.abs(heat2 / heat - 1)),
        "n from potential": np.max(np.abs(n_u / n - 1)),
        "tau_L from potential": np.max(np.abs(taul_u / tau_l - 1)),
        "tau": np.max(np.abs(tau2 / tau - 1)),
        "tau_L": np.max(np.abs(taul2 / tau_l - 1)),
    }
    fits = [np.linalg.lstsq(np.column_stack((p, q)), t / unif - 1,
                            rcond=None)[0] for t in (tau, tau_l)]
    identity = np.max(np.abs(tau - tau_l - ddn / 4))
    weiz = np.mean(dn**2 / (8 * n))
    return dict(n=n, tau=tau, tau_l=tau_l, unif=unif, p=p, q=q, tau2=tau2,
                taul2=taul2, V=V, errors=errors, fits=np.array(fits),
                identity=identity, ddn=ddn,
                mean_diff=abs(np.mean(tau - tau_l)),
                weiz_fraction=np.mean(tau - unif) / weiz)


check_bloch_equation()
G_VALUES = (0.2, 0.1, 0.05)
data = {g: analyse(g) for g in G_VALUES}

for g in G_VALUES:
    assert data[g]["identity"] < 1e-11
    assert data[g]["mean_diff"] < 1e-11
# a remainder of fourth order falls by about 16 when g is halved
ratios = {name: data[0.1]["errors"][name] / data[0.05]["errors"][name]
          for name in data[0.1]["errors"]}
for name, ratio in ratios.items():
    assert 14.0 < ratio < 18.0, (name, ratio)
# remove the leading g^2 error of the fitted coefficients
fit = (4 * data[0.05]["fits"] - data[0.1]["fits"]) / 3
expected = np.array([[5 / 27, 20 / 9], [5 / 27, -10 / 9]])
assert np.max(np.abs(fit - expected)) < 3e-3, fit
assert abs(data[0.05]["weiz_fraction"] - 1 / 9) < 2e-3

print(f"mu = {MU:.2f} hartree, A = {AMP:.2f} hartree")
print(f"worked example: g = {G_VALUES[0]:.2f} 1/bohr")
d = data[0.2]
for label, i in (("maximum of V", 0), ("midpoint of V", NZ // 4),
                 ("minimum of V", NZ // 2)):
    print(f"{label}: z = {THETA[i]/0.2:.4f} bohr, V = {d['V'][i]+0.0:.3f} hartree")
    print(f"  n = {d['n'][i]:.8f} bohr^-3")
    print(f"  p = {d['p'][i]:.7f}, q = {d['q'][i]:.7f} (dimensionless)")
    print("  kinetic energy densities in hartree/bohr^3:")
    print(f"  tau_unif = {d['unif'][i]:.8f}")
    print(f"  tau: orbitals {d['tau'][i]:.8f}, expansion {d['tau2'][i]:.8f}")
    print(f"  tau_L: orbitals {d['tau_l'][i]:.8f}, expansion {d['taul2'][i]:.8f}")
    print(f"  lap n / 4 = {d['ddn'][i]/4:.8f}")
print("largest relative error over one period (dimensionless):")
for g in G_VALUES:
    er = data[g]["errors"]
    print(f"  g = {g:.2f} 1/bohr: tau {er['tau']:.3e}, tau_L {er['tau_L']:.3e}")
print("error ratio, g = 0.10 to g = 0.05 (dimensionless):")
for name, ratio in ratios.items():
    print(f"  {name}: {ratio:.3f}")
print("coefficients fitted to orbital data (dimensionless):")
print(f"  tau: p {fit[0,0]:.5f}, q {fit[0,1]:.5f}")
print(f"  tau_L: p {fit[1,0]:.5f}, q {fit[1,1]:.5f}")
print(f"derived: 5/27 = {5/27:.5f}, 20/9 = {20/9:.5f}, -10/9 = {-10/9:.5f}")
print("cell-averaged (tau - tau_unif)/tau_Weizsaecker, g = 0.05:")
print(f"  {data[0.05]['weiz_fraction']:.6f}; 1/9 = {1/9:.6f} (dimensionless)")

# two non-interacting electrons in the 1s orbital of unit nuclear charge
r, h = 0.2, 1e-4


def orbital(s):
    return np.exp(-s) / np.sqrt(np.pi)


def density(s):
    return 2 * orbital(s)**2


n1 = density(r)
dn1 = (density(r + h) - density(r - h)) / (2 * h)
lap1 = (density(r + h) - 2*n1 + density(r - h)) / h**2 + 2 * dn1 / r
tau1 = ((orbital(r + h) - orbital(r - h)) / (2 * h))**2
local_kinetic = (-0.5 + 1 / r) * n1
assert abs(tau1 - lap1 / 4 - local_kinetic) < 1e-6
unif1, p1, q1 = ingredients(n1, dn1, lap1)
second1 = unif1 * (1 + 5 * p1 / 27 + 20 * q1 / 9)
assert tau1 > 0 > second1
print(f"1s pair at r = {r:.2f} bohr: p = {p1:.4f}, q = {q1:.4f} (dimensionless)")
print(f"  tau_unif = {unif1:.5f} hartree/bohr^3")
print(f"  tau: orbital {tau1:.5f}, expansion {second1:.5f} hartree/bohr^3")
print("tests ok")
```

Printed output:

```
mu = 0.50 hartree, A = 0.20 hartree
worked example: g = 0.20 1/bohr
maximum of V: z = 0.0000 bohr, V = 0.200 hartree
  n = 0.01578461 bohr^-3
  p = 0.0000000, q = 0.0163520 (dimensionless)
  kinetic energy densities in hartree/bohr^3:
  tau_unif = 0.00285184
  tau: orbitals 0.00295518, expansion 0.00295547
  tau_L: orbitals 0.00279974, expansion 0.00280003
  lap n / 4 = 0.00015544
midpoint of V: z = 7.8540 bohr, V = 0.000 hartree
  n = 0.03376684 bohr^-3
  p = 0.0035795, q = 0.0012110 (dimensionless)
  kinetic energy densities in hartree/bohr^3:
  tau_unif = 0.01012868
  tau: orbitals 0.01016276, expansion 0.01016265
  tau_L: orbitals 0.01012187, expansion 0.01012176
  lap n / 4 = 0.00004089
minimum of V: z = 15.7080 bohr, V = -0.200 hartree
  n = 0.05588915 bohr^-3
  p = 0.0000000, q = -0.0030613 (dimensionless)
  kinetic energy densities in hartree/bohr^3:
  tau_unif = 0.02345747
  tau: orbitals 0.02329791, expansion 0.02329788
  tau_L: orbitals 0.02353729, expansion 0.02353726
  lap n / 4 = -0.00023937
largest relative error over one period (dimensionless):
  g = 0.20 1/bohr: tau 9.763e-05, tau_L 1.031e-04
  g = 0.10 1/bohr: tau 6.005e-06, tau_L 6.088e-06
  g = 0.05 1/bohr: tau 3.751e-07, tau_L 3.764e-07
error ratio, g = 0.10 to g = 0.05 (dimensionless):
  heat kernel: 15.986
  n from potential: 16.211
  tau_L from potential: 16.167
  tau: 16.009
  tau_L: 16.175
coefficients fitted to orbital data (dimensionless):
  tau: p 0.18518, q 2.22222
  tau_L: p 0.18518, q -1.11111
derived: 5/27 = 0.18519, 20/9 = 2.22222, -10/9 = -1.11111
cell-averaged (tau - tau_unif)/tau_Weizsaecker, g = 0.05:
  0.111155; 1/9 = 0.111111 (dimensionless)
1s pair at r = 0.20 bohr: p = 0.1843, q = -0.7373 (dimensionless)
  tau_unif = 0.69450 hartree/bohr^3
  tau: orbital 0.21337, expansion -0.41976 hartree/bohr^3
tests ok
```
